# Internal Oxidation with Outward Solute Diffusion: The Penetration Coefficient

## The decision

To predict how deep an alloy oxidizes internally, one must decide whether the solute may be treated as immobile. If it may, the depth follows from the oxygen supply and the solute content. If it may not, solute drifts towards the advancing front, more oxygen is consumed per unit of depth, and the front slows. The penetration coefficient must then be found as the root of an equation containing both diffusivities.

It is tempting to decide by comparing the diffusivities alone. In the example below oxygen diffuses 400 times faster than the solute, yet solute motion reduces the depth by 11 %. The derivation shows which ratio does decide.

## Model and conventions

An alloy fills $x>0$. It consists of a solvent that does not oxidize under the imposed oxygen pressure and a dilute solute B of initial mole fraction $N_0$. Dissolved oxygen is held at mole fraction $N_s$ at the surface. It diffuses inward and precipitates B as the immobile oxide BO$_\nu$, with $\nu$ oxygen atoms per solute atom. The precipitation front is at $x=\xi(t)$, with $\xi(0)=0$.

The assumptions are:

- The diffusivities $D_O$ and $D_B$ are constant, and the solvent lattice is fixed.
- Precipitation is immediate, and the solubility product of the oxide is negligible, so dissolved oxygen and dissolved solute do not coexist.
- The oxide neither blocks diffusion nor provides fast paths.
- No external scale forms, and the specimen is thick compared with the zone affected by diffusion.

Mole fractions are counted per atom of the original alloy. Fluxes are divided by the number of alloy atoms per volume, which cancels throughout.

Behind the front there is dissolved oxygen and no dissolved solute. Ahead of it there is solute and no oxygen. For $D_B>0$ the dissolved solute fraction must be continuous, since a jump would drive an unbounded flux. The same holds for oxygen. Hence

$$N_O(0,t)=N_s,\quad N_O(\xi,t)=0,\quad N_B(\xi,t)=0,\quad N_B(\infty,t)=N_0 .$$

Both profiles vanish at the front whatever its speed. Matching concentrations therefore does not fix the penetration coefficient; matching fluxes does.

## The two profiles

Each species obeys $\partial N/\partial t=D\,\partial^2N/\partial x^2$ on its own side. Try $N=F(\eta)$ with $\eta=x/(2\sqrt{Dt})$. Since $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial x=1/(2\sqrt{Dt})$,

$$-\frac{\eta}{2t}F'=D\,\frac{F''}{4Dt}\quad\Longrightarrow\quad F''=-2\eta F'.$$

One integration gives $F'\propto e^{-\eta^2}$. A second gives a constant plus a multiple of $\operatorname{erf}\eta$ or, equivalently, of $\operatorname{erfc}\eta=1-\operatorname{erf}\eta$.

For $N_O$ to vanish at the front at all times, $\xi/(2\sqrt{D_Ot})$ must be constant. Call it $\gamma$:

$$\xi=2\gamma\sqrt{D_Ot}.$$

In the solute's own variable the front sits at

$$u=\frac{\xi}{2\sqrt{D_Bt}}=\gamma\sqrt{\varphi},\qquad \varphi=\frac{D_O}{D_B},$$

which is also constant, so one parabolic law serves both sides. The boundary values then give

$$N_O=N_s\left[1-\frac{\operatorname{erf}\!\big(x/2\sqrt{D_Ot}\big)}{\operatorname{erf}\gamma}\right],\qquad 0<x<\xi,$$

$$N_B=N_0\left[1-\frac{\operatorname{erfc}\!\big(x/2\sqrt{D_Bt}\big)}{\operatorname{erfc}u}\right],\qquad x>\xi.$$

The dimensionless $\gamma$ is the penetration coefficient. The corresponding parabolic constant, defined by $\xi^2=2k_pt$, is $k_p=2\gamma^2D_O$. Some conventions omit the factor 2 in $\xi^2=2k_pt$, which doubles the constant.

## Flux balance at the front

Let $f$ be the number of oxidized solute atoms left behind per original alloy atom. While the front advances by $d\xi$, the new oxide contains $f\,d\xi$ solute atoms and $\nu f\,d\xi$ oxygen atoms, per unit area and in the units chosen above. The solute comes from ahead, the oxygen from behind:

$$D_B\left.\frac{\partial N_B}{\partial x}\right|_{\xi^+}=f\,\frac{d\xi}{dt},\qquad
-D_O\left.\frac{\partial N_O}{\partial x}\right|_{\xi^-}=\nu f\,\frac{d\xi}{dt}.$$

Both left sides are positive: $N_B$ rises with $x$ and diffuses towards smaller $x$, while $N_O$ falls with $x$ and diffuses towards larger $x$. The moving front also sweeps over dissolved material, at the rate $N\,d\xi/dt$, but this vanishes because both dissolved fractions are zero there. Eliminating $f$ gives

$$-D_O\left.\frac{\partial N_O}{\partial x}\right|_{\xi^-}=\nu D_B\left.\frac{\partial N_B}{\partial x}\right|_{\xi^+}.$$

From $d\operatorname{erf}\eta/d\eta=(2/\sqrt\pi)e^{-\eta^2}$ and the factor $1/(2\sqrt{Dt})$ from the chain rule,

$$-\left.\frac{\partial N_O}{\partial x}\right|_{\xi^-}=\frac{N_s\,e^{-\gamma^2}}{\sqrt{\pi D_Ot}\,\operatorname{erf}\gamma},\qquad
\left.\frac{\partial N_B}{\partial x}\right|_{\xi^+}=\frac{N_0\,e^{-u^2}}{\sqrt{\pi D_Bt}\,\operatorname{erfc}u}.$$

Insert these and cancel $\sqrt{\pi t}$:

$$\sqrt{D_O}\,\frac{N_s\,e^{-\gamma^2}}{\operatorname{erf}\gamma}=\nu\sqrt{D_B}\,\frac{N_0\,e^{-u^2}}{\operatorname{erfc}u}.$$

Multiplying by $e^{\gamma^2}\operatorname{erf}\gamma/(\nu N_0\sqrt{D_O})$ gives

$$\boxed{\frac{N_s}{\nu N_0}=\frac{e^{\gamma^2}\operatorname{erf}\gamma}{\sqrt\varphi\;E(u)},\qquad E(u)=e^{u^2}\operatorname{erfc}u,\quad u=\gamma\sqrt\varphi.}$$

Time has dropped out, which confirms that a constant $\gamma$ is consistent.

**One root.** Writing the integration variable of $\operatorname{erfc}u$ as $u+s$ gives

$$E(u)=\frac{2}{\sqrt\pi}\int_0^\infty e^{-s^2-2us}\,ds,$$

which falls steadily from 1 to 0. The numerator $e^{\gamma^2}\operatorname{erf}\gamma$ rises from 0 without limit. The right side of the boxed equation thus rises from 0 to infinity, and there is one positive root for any positive $N_s/(\nu N_0)$.

## Enrichment, and why the front slows

The solute balance gives $f$. Since $\gamma\sqrt{D_O}=u\sqrt{D_B}$, the front speed is $d\xi/dt=u\sqrt{D_B/t}$, and

$$f=\frac{D_BN_0e^{-u^2}}{\sqrt{\pi D_Bt}\,\operatorname{erfc}u}\cdot\frac{1}{u}\sqrt{\frac{t}{D_B}}=\alpha N_0,\qquad \alpha=\frac{1}{\sqrt\pi\,u\,E(u)}.$$

To see the size of $\alpha$, substitute $v=2us$ in the integral for $E$:

$$\frac1\alpha=\sqrt\pi\,u\,E(u)=\int_0^\infty e^{-v}\,e^{-v^2/4u^2}\,dv .$$

The integral is less than 1 and rises with $u$. Hence $\alpha>1$, and $\alpha$ falls towards 1 as $u$ grows. The oxidized zone holds more solute than the original alloy did, at the expense of the alloy ahead.

Replacing $1/E$ by $\sqrt\pi\,u\,\alpha$ in the boxed equation, and using $u/\sqrt\varphi=\gamma$, gives

$$\frac{N_s}{\nu N_0}=\alpha\,\sqrt\pi\,\gamma\,e^{\gamma^2}\operatorname{erf}\gamma .$$

Compare this with immobile solute. For $D_B=0$ the solute fraction may jump at the front, and the front simply sweeps up $f=N_0$. The oxygen balance is then

$$\frac{D_ON_se^{-\gamma^2}}{\sqrt{\pi D_Ot}\,\operatorname{erf}\gamma}=\nu N_0\gamma\sqrt{\frac{D_O}{t}}
\;\Longrightarrow\;
\frac{N_s}{\nu N_0}=\sqrt\pi\,\gamma\,e^{\gamma^2}\operatorname{erf}\gamma .$$

This is the same equation with $\alpha=1$. It too is transcendental, so solute diffusion is not what makes the problem so. Since $\gamma e^{\gamma^2}\operatorname{erf}\gamma$ rises with $\gamma$, a factor $\alpha>1$ demands a smaller $\gamma$. At fixed $N_s$, $N_0$, $\nu$ and $D_O$, solute diffusion slows the front.

## The ratio that decides

When $N_s\ll\nu N_0$, the root has $\gamma\ll1$. Using $e^{\gamma^2}\approx1$ and $\operatorname{erf}\gamma\approx2\gamma/\sqrt\pi$,

$$\gamma^2\approx\frac{N_s}{2\nu N_0\alpha},\qquad k_p=2\gamma^2D_O\approx\frac{N_sD_O}{\nu N_0\alpha}.$$

This is the result of a nearly linear oxygen profile feeding a front that binds $\nu\alpha N_0$ oxygen atoms per alloy atom. It is not yet explicit, because $\alpha$ depends on $u$. Put $\gamma^2=u^2/\varphi$ and $1/\alpha=\sqrt\pi\,uE(u)$, then divide by $uE(u)/\varphi$:

$$\frac{u}{E(u)}\approx\frac{\sqrt\pi}{2}P,\qquad P=\frac{\varphi N_s}{\nu N_0}=\frac{D_ON_s}{\nu D_BN_0}.$$

So for $\gamma\ll1$ the importance of solute diffusion is governed by $P$, the ratio of two products of diffusivity and concentration. A large $D_O/D_B$ can be offset by a small $N_s/N_0$.

**Large $P$: slow solute.** Here $u$ is large. Expanding the second exponential in the integral for $1/\alpha$ and using $\int_0^\infty v^2e^{-v}dv=2$ gives $1/\alpha\approx1-1/(2u^2)$, so

$$\alpha\approx1+\frac{1}{2u^2}.$$

To leading order $u^2=\varphi\gamma^2\approx P/2$, hence $\alpha\approx1+1/P$. Depth at fixed time varies as $\alpha^{-1/2}$, so its relative reduction is about $1/(2P)$.

**Small $P$: fast solute.** Here $u$ is small and $E\approx1$, so $u\approx\sqrt\pi P/2$. Dividing by $\sqrt\varphi$,

$$\gamma\approx\frac{\sqrt{\pi\varphi}\,N_s}{2\nu N_0}.$$

The coefficient is now proportional to $N_s$, not to its square root. Since $E<1$ for any $u>0$, the relation $u\approx(\sqrt\pi/2)PE$ shows that this limit overestimates the depth when $\gamma\ll1$. The immobile-solute law overestimates it too.

## Worked example

Take rough parameters in the regime of dilute nickel-aluminium near 1270 K, with an oxygen pressure just too low to form nickel oxide: $D_O=1.0\times10^{-8}$ cm²/s, $D_B=2.5\times10^{-11}$ cm²/s, $N_s=5.0\times10^{-4}$, $N_0=0.04$, and $\nu=1.5$ for alumina. The time is 10 h. Then

$$\varphi=400,\qquad \frac{N_s}{\nu N_0}=\frac{5.0\times10^{-4}}{1.5\times0.04}=0.00833,\qquad P=400\times0.00833=3.3 .$$

The root is $\gamma=0.05747$, with $u=20\gamma=1.149$. Substitution confirms it:

$$\frac{e^{\gamma^2}\operatorname{erf}\gamma}{\sqrt\varphi\,E(u)}=\frac{1.00331\times0.06478}{20\times0.38996}=0.00833 .$$

The parabolic constant is

$$k_p=2(0.05747)^2(1.0\times10^{-8})=6.6\times10^{-11}\ \text{cm}^2/\text{s}=23.8\ \mu\text{m}^2/\text{h},$$

and the depth is $\xi=\sqrt{2\times23.8\times10}=21.8$ µm. Immobile solute would give $\gamma=0.06446$ and 24.5 µm. Solute diffusion thus reduces the depth by 10.8 % relative to the immobile case.

The enrichment is $\alpha=1/(\sqrt\pi\times1.149\times0.38996)=1.26$, so $f=0.050$ in place of 0.040. The small-$\gamma$ relation then predicts a depth factor $1.26^{-1/2}=0.89$, in agreement with the comparison. The fast-solute limit would be badly wrong here: it gives $u\approx2.95$ instead of 1.149, and a depth more than twice too large.

Ahead of the front the solute fraction has recovered to 0.033 after 10 µm and to nearly 0.040 after 30 µm. The oxygen fraction at half depth is $2.50\times10^{-4}$, half the surface value, as a nearly linear profile requires.

With all other inputs held fixed, changing the solute content gives:

| $N_0$ | $P$ | $\alpha$ | depth (µm) | change from immobile |
|---|---|---|---|---|
| 0.01 | 13 | 1.07 | 47.1 | −3.4 % |
| 0.02 | 6.7 | 1.14 | 32.4 | −6.2 % |
| 0.04 | 3.3 | 1.26 | 21.8 | −10.8 % |
| 0.08 | 1.7 | 1.49 | 14.2 | −17.9 % |

The estimate $1/(2P)$ gives 3.8 % for the first row, which is close, and 30 % for the last, which is not: $P=1.7$ is not large. More solute slows the front, and a slower front gives solute more time to arrive, so the enrichment grows with $N_0$.

## A check without error functions

The result was tested against a direct simulation on a grid. Both species diffused, and whatever oxygen and solute met in a cell was precipitated in the ratio $\nu$. Neither a parabolic law nor a profile shape was supplied. With scaled concentrations $N_s=0.4$ and $N_0=1$, $\nu=1.5$ and $\varphi=9$, the fitted front gave $\gamma=0.3027$, and the boxed equation gives 0.3027. The enrichment was 1.368 by both routes. The largest difference between the profiles was about $10^{-4}$ of the respective boundary value. Scaling both concentrations by one factor is harmless, because the diffusion equations are linear and the amount precipitated scales by the same factor. The test confirms the mathematics of the model, not its assumptions.

## When an external scale may take over

Enrichment matters for a second reason: if the oxide fills enough of the front region, it may join into a continuous layer. Let $R$ be the volume of oxide per solute atom divided by the alloy volume per atom. For a dilute alloy the oxide volume fraction is about $Rf$. Suppose a layer forms when $Rf$ reaches a critical value $g$.

For $\gamma\ll1$, insert $u\approx(\sqrt\pi/2)PE$ into $f=N_0/(\sqrt\pi\,uE)$:

$$f\approx\frac{2N_0}{\pi PE^2}=\frac{2\nu N_0^2}{\pi\varphi N_sE^2}.$$

Setting $Rf=g$ and solving for $N_0$,

$$N_0\approx E(u)\sqrt{\frac{\pi g\,\varphi N_s}{2\nu R}} .$$

For fast solute $E\approx1$ and the square root alone remains. With the rough values $R=1.9$ and $g=0.3$, it gives

$$\sqrt{\frac{\pi\times0.3\times400\times5.0\times10^{-4}}{2\times1.5\times1.9}}=0.18 ,$$

whereas the full equation gives 0.10, with $u=0.65$. The difference is the factor $E(u)$, which is 0.55 there. The fast-solute form would overstate the solute needed by about 80 %. Even 0.10 is an extrapolation, since an alloy with a tenth of its atoms replaced is no longer dilute, and $g$ is an assumed threshold. Moreover, $Rf$ refers to the original alloy volume. Once the expansion of the zone is counted, $Rf=0.3$ is a true oxide volume fraction of $0.3/(1-N_0+0.3)\approx0.25$, and a true fraction of 0.3 would need $N_0\approx0.12$. These figures take the solvent left in the zone as $1-N_0$; with $1-f$, as for conserved lattice sites, they become 0.26 and 0.11.

## The model beside the real alloy

The inputs have the size expected for dilute nickel-aluminium near 1270 K, with 4 % solute towards the upper end of what can be called dilute. In such alloys the oxide need not be alumina throughout, and it can grow as elongated particles whose interfaces carry oxygen. The following estimates show how far the 21.8 µm depth would move, each with the other inputs fixed.

- **Oxide type.** Near the surface the oxygen level can favour the spinel NiAl$_2$O$_4$, which holds $\nu=2$ oxygen atoms per aluminium. If the whole zone were spinel, the depth would fall by 16 %.
- **Blocking and interfaces.** For rods aligned with $x$ and of radius $r$, oxide occupies an area fraction $Rf=0.096$. Interfaces of width $\delta$ occupy $2Rf\delta/r$, the ratio of rim to cross-section times the oxide fraction. Blocking alone reduces the depth by 6 %. With $\delta=1$ nm, $r=100$ nm and an assumed interface diffusivity 100 times $D_O$, the net change is +5 %. Faster interfaces would raise it further.
- **Diffusivity and temperature.** Doubling $D_B$ reduces the depth by 8 %. A temperature 10 K higher raises it by 8 %, for rough activation energies of 1.7 eV for $D_O$, 2.7 eV for $D_B$ and 0.6 eV for $N_s$. The last value assumes that the oxygen pressure follows the Ni/NiO equilibrium as the temperature changes. At a fixed oxygen pressure $N_s$ falls with temperature (roughly $0.6-2.4=-1.8$ eV, with 2.4 eV per oxygen atom for forming NiO), and the depth would instead fall by 2–3 %.
- **Expansion.** The zone gains oxide volume $Rf$ and loses solute volume of about $N_0$, a net expansion of 5.6 % (4.5 % if solvent moves inward as solute arrives, so that the volume lost is $f$ rather than $N_0$). For a given amount of alloy consumed, the zone is thus 5.6 % thicker if it expands only along $x$, and about 2 % thicker if it expands equally in all directions. Oxygen must then cross the stretched zone, however. For expansion along $x$ this lowers the alloy consumed in 10 h by about 3 %, so the zone ends up only about 2 % thicker than the fixed-lattice depth. The stress and the solvent transport that accommodate the expansion are not modelled, so this does not bound the full error of the fixed-lattice assumption.

Two assumptions are safe here. With a rough free energy of −9 eV per Al$_2$O$_3$ for taking oxygen from nickel oxide, and an activity coefficient of $10^{-4}$ for aluminium, the dissolved solute fraction left at the surface is about $10^{-14}$. More solute can stay dissolved near the front, where oxygen is scarce, but an oxygen fraction of only about $10^{-7}N_s$ already limits it to 1 % of $N_0$. The region where both coexist is therefore very thin. The solute also recovers to 99 % of $N_0$ about 22 µm ahead of the front, far less than a half-thickness of 500 µm. The supersaturation needed to nucleate oxide is not included.

Several of these effects are individually comparable with the 11 % correction from solute diffusion. A fair statement of the prediction is about 22 µm, uncertain by some tens of per cent. The solute correction is still worth making, because its sign is known and it grows with $N_0$. A measured depth alone, however, could not establish it in this alloy; the enrichment of the oxidized zone is the more direct sign. In this model it is 26 % when solute is counted per solvent atom, but only about 19 % when it is counted per volume of the expanded zone (27 % and 20 % if the solvent left in the zone is $1-f$ rather than $1-N_0$). The remaining values are in the numerical output.

## Numbers as computed

```
Simulation inputs: Ns=0.4, N0=1.0, nu=1.5, phi=9.0
Simulation gamma, fitted: 0.3027; root: 0.3027
Simulation alpha: 1.368; formula: 1.368
Largest relative profile difference: 0.0001
Temperature: 1270 K
D_O: 1.0e-08 cm2/s; D_B: 2.5e-11 cm2/s; phi: 400
Ns: 5.0e-04; N0: 0.04; nu: 1.5; time: 10 h
Supply ratio Ns/(nu N0): 0.008333
gamma: 0.05747; u: 1.1494
exp(gamma^2): 1.00331; erf(gamma): 0.06478
exp(u^2) erfc(u): 0.38996
k_p: 6.606e-11 cm2/s = 23.78 um2/h
Depth: 21.81 um; immobile solute: 24.46 um
gamma for immobile solute: 0.06446
Depth change by solute diffusion: -10.8 %
alpha: 1.2587; oxide solute content f: 0.0503
Small-gamma estimate of gamma: 0.05753
Oxygen fraction at half depth: 2.498e-04
Solute fraction 10 um ahead of front: 0.0332
Solute fraction 30 um ahead of front: 0.0400
N0=0.01: gamma=0.12408, u=2.482, alpha=1.071, depth=47.09 um, vs immobile -3.4 %
N0=0.02: gamma=0.08541, u=1.708, alpha=1.137, depth=32.41 um, vs immobile -6.2 %
N0=0.04: gamma=0.05747, u=1.149, alpha=1.259, depth=21.81 um, vs immobile -10.8 %
N0=0.08: gamma=0.03744, u=0.749, alpha=1.485, depth=14.21 um, vs immobile -17.9 %
Volume ratio R: 1.9; oxide volume fraction R f: 0.096
Assumed critical oxide fraction: 0.3
Transition N0, full: 0.099; small-u: 0.182
u at transition: 0.650
Rod blocking, depth change: -5.9 %
Interface width: 1.0 nm; rod radius: 100.0 nm
Interface/matrix diffusivity ratio: 100
Blocking plus interfaces, depth change: 5.4 %
All spinel (nu=2), depth change: -15.9 %
D_B doubled, depth change: -7.9 %
Activation energies D_O, D_B, Ns: 1.7, 2.7, 0.6 eV
10 K hotter, depth change: 8.3 %
Volume expansion of oxidized zone: 5.6 %
Exchange free energy: -9.0 eV per B2O3
Solute activity coefficient: 1e-04
Residual solute fraction at surface: 1.4e-14
N_O/Ns leaving 1 % of N0 dissolved: 1.1e-07
Dissolved share of oxygen uptake: 0.33 %
Half thickness: 500 um; relative solute loss there: 5.2e-303
```
